# Characteristic cell occupation in a column model of oxide breakdown: a numerical check

```python
"""Percolation breakdown of an oxide film made of independent columns.

Result under test: with N columns of n cells, each cell defective with
probability lam (the occupation), and breakdown when some column is
defective in all n cells, the occupation at which a fraction 1 - 1/e of
films has failed is lam_c = N**(-1/n) for large N.
For N = 1e8 this is 0.01 (n = 4) and 0.0001 (n = 2).
"""
import itertools
import math

import mpmath as mp
import numpy as np

mp.mp.dps = 40
rng = np.random.default_rng(12345)
N_COLUMNS = 10**8
TARGET = 1.0 - math.exp(-1.0)


def log_survival(lam, layers, columns):
    """Logarithm of the probability that no column is bridged."""
    return columns * math.log1p(-lam**layers)


def failure_probability(lam, layers, columns):
    return -math.expm1(log_survival(lam, layers, columns))


def characteristic_formula(layers, columns):
    return columns ** (-1.0 / layers)


def enumerate_lattice(lam, layers, columns):
    """Failure probability and mean defect count from all patterns."""
    cells = layers * columns
    failed, mean_defects = 0.0, 0.0
    for pattern in itertools.product((0, 1), repeat=cells):
        defects = sum(pattern)
        weight = lam**defects * (1.0 - lam) ** (cells - defects)
        mean_defects += weight * defects
        stacks = (pattern[c * layers:(c + 1) * layers]
                  for c in range(columns))
        if any(all(stack) for stack in stacks):
            failed += weight
    return failed, mean_defects


def characteristic_root(layers, columns):
    """Bisection in log10(lam) for survival probability 1/e."""
    low, high = mp.mpf(-9), mp.mpf("-0.001")
    for _ in range(110):
        middle = (low + high) / 2
        lam = mp.power(10, middle)
        if columns * mp.log(1 - lam**layers) > -1:
            low = middle
        else:
            high = middle
    return mp.power(10, (low + high) / 2)


def sample_filters(lam, layers, columns, films):
    """Columns defective in every layer so far, film by film."""
    remaining = np.full(films, columns, dtype=np.int64)
    means = []
    for _ in range(layers):
        remaining = rng.binomial(remaining, lam)
        means.append(remaining.mean())
    return means, np.mean(remaining > 0)


def sample_first_breakdown(layers, columns, films):
    """Occupation at which the first column is bridged.

    Each cell turns defective when the rising occupation passes its own
    uniformly distributed random threshold.
    """
    result = np.empty(films)
    for i in range(films):
        thresholds = rng.random((layers, columns))
        result[i] = thresholds.max(axis=0).min()
    return result


# Failure law and mean defect count against a sum over all patterns
print("Small lattice, cell occupation 0.3:")
for layers, columns in ((2, 5), (4, 3)):
    summed, defects = enumerate_lattice(0.3, layers, columns)
    formula = failure_probability(0.3, layers, columns)
    assert abs(summed - formula) < 1e-12
    assert abs(defects - layers * columns * 0.3) < 1e-11
    print(f" {layers} layers, {columns} columns: failure probability "
          f"{summed:.6f} (sum), {formula:.6f} (formula)")

# Exact characteristic condition against the large-N formula
print(f"Number of columns: {N_COLUMNS:.0e}")
print(f"Failed fraction at characteristic point: {TARGET:.4f}")
roots = {}
for layers in (4, 3, 2):
    root = characteristic_root(layers, N_COLUMNS)
    formula = mp.power(N_COLUMNS, -mp.mpf(1) / layers)
    deviation = float(root / formula - 1)
    correction = -1.0 / (2 * layers * N_COLUMNS)
    assert abs(deviation / correction - 1.0) < 1e-6
    roots[layers] = float(root)
    print(f" {layers} layers: characteristic occupation "
          f"{roots[layers]:.6g}, relative deviation from "
          f"formula {deviation:.3e}")
assert abs(roots[4] - 0.01) < 1e-10
assert abs(roots[2] - 0.0001) < 1e-12
ratio = roots[4] / roots[2]
assert abs(ratio - 100.0) < 1e-5
print(f"Occupation ratio, four to two layers: {ratio:.4f}")

# Full-size films sampled layer by layer
FILMS = 200_000
print(f"Sampled full-size films: {FILMS}")
sigma = math.sqrt(TARGET * (1.0 - TARGET) / FILMS)
for layers in (4, 2):
    lam = characteristic_formula(layers, N_COLUMNS)
    means, fraction = sample_filters(lam, layers, N_COLUMNS, FILMS)
    assert abs(fraction - TARGET) < 5 * sigma
    assert abs(means[-1] - 1.0) < 5 / math.sqrt(FILMS)
    text = ", ".join(f"{m:.4g}" for m in means)
    print(f" {layers} layers: mean columns left after each layer: {text}")
    print(f" {layers} layers: failed fraction {fraction:.4f}")

# Smaller films filled with defects until the first column is bridged
SMALL_COLUMNS, SMALL_FILMS = 10_000, 2000
print(f"Filled films: {SMALL_FILMS}, columns in each: {SMALL_COLUMNS}")
sigma_small = math.sqrt(TARGET * (1.0 - TARGET) / SMALL_FILMS)
for layers in (4, 2):
    predicted = characteristic_formula(layers, SMALL_COLUMNS)
    first = sample_first_breakdown(layers, SMALL_COLUMNS, SMALL_FILMS)
    fraction = np.mean(first <= predicted)
    assert abs(fraction - TARGET) < 4 * sigma_small
    print(f" {layers} layers: failed fraction {fraction:.3f} "
          f"at predicted occupation {predicted:.4g}")
print(f" Standard error of these fractions: {sigma_small:.3f}")

# Each film at the characteristic occupation of the other
thick_at_low = failure_probability(roots[2], 4, N_COLUMNS)
thin_bridged = N_COLUMNS * roots[4] ** 2
thin_log_survival = log_survival(roots[4], 2, N_COLUMNS)
assert thick_at_low < 1e-7 and thin_log_survival < -1000
print(f"Four layers at occupation {roots[2]:.4g}: "
      f"failure probability {thick_at_low:.3e}")
print(f"Two layers at occupation {roots[4]:.4g}: "
      f"mean bridged columns {thin_bridged:.4g}")
print(f" natural log of survival probability {thin_log_survival:.1f}")

# Mean number of defects in the film at the characteristic point
counts = {n: n * N_COLUMNS * roots[n] for n in (4, 2)}
for layers, count in counts.items():
    print(f"Mean defects in film, {layers} layers: {count:.4g}")
print(f"Defect count ratio, four to two layers: "
      f"{counts[4] / counts[2]:.2f}")

print("verified")
```

It prints:

```
Small lattice, cell occupation 0.3:
 2 layers, 5 columns: failure probability 0.375968 (sum), 0.375968 (formula)
 4 layers, 3 columns: failure probability 0.024104 (sum), 0.024104 (formula)
Number of columns: 1e+08
Failed fraction at characteristic point: 0.6321
 4 layers: characteristic occupation 0.01, relative deviation from formula -1.250e-09
 3 layers: characteristic occupation 0.00215443, relative deviation from formula -1.667e-09
 2 layers: characteristic occupation 0.0001, relative deviation from formula -2.500e-09
Occupation ratio, four to two layers: 100.0000
Sampled full-size films: 200000
 4 layers: mean columns left after each layer: 1e+06, 1e+04, 99.97, 0.9981
 4 layers: failed fraction 0.6308
 2 layers: mean columns left after each layer: 9999, 1.001
 2 layers: failed fraction 0.6305
Filled films: 2000, columns in each: 10000
 4 layers: failed fraction 0.634 at predicted occupation 0.1
 2 layers: failed fraction 0.614 at predicted occupation 0.01
 Standard error of these fractions: 0.011
Four layers at occupation 0.0001: failure probability 1.000e-08
Two layers at occupation 0.01: mean bridged columns 1e+04
 natural log of survival probability -10000.5
Mean defects in film, 4 layers: 4e+06
Mean defects in film, 2 layers: 2e+04
Defect count ratio, four to two layers: 200.00
verified
```
